# Donor unbinding in a single-valley Thomas–Fermi electron gas

**Theorem.** Let a donor of charge $+e$ sit in an electron gas of density $n$, and let $a$ be the effective Bohr radius. Under assumptions A1–A4 below, the donor has a bound state if and only if

$$n^{1/3}a<\frac{\pi}{4}\,\frac{(q_ca)^2}{(3\pi^2)^{1/3}}\simeq 0.360,\qquad q_ca\simeq1.1906. \tag{1}$$

Here $q_c$ is the largest inverse screening length at which a Yukawa attraction still binds. Mott's value 0.25 follows from the same screening law if $q_ca$ is replaced by 1. The number 0.360 is thus the sharper threshold of this model. Whether it is also a better estimate of a metal–insulator transition is a separate question, taken up after the proof.

**Assumptions.**

- A1. The electrons occupy one isotropic parabolic valley of mass $m$, with spin degeneracy 2. The host has relative permittivity $\varepsilon$.
- A2. The gas is at zero temperature. Apart from the one donor considered, the positive charge is a uniform background.
- A3. The gas responds locally and linearly to the donor.
- A4. The electron to be bound moves in the resulting static potential, without further exchange or correlation.

**Units.** In Gaussian form $a=\varepsilon\hbar^2/(me^2)$ and $R=e^2/(2\varepsilon a)=\hbar^2/(2ma^2)$. Lengths are measured in $a$ and energies in $R$, so the kinetic energy is $-\nabla^2$ and $e^2/\varepsilon=2$. In these units $q$ stands for $qa$, and $n^{1/3}$ for $n^{1/3}a$.

## The screened potential

**Lemma 1.** The electron's potential energy is $-\phi$, with

$$\phi(r)=\frac{2e^{-qr}}{r},\qquad q^2=\frac{4k_F}{\pi},\qquad k_F=(3\pi^2n)^{1/3}. \tag{2}$$

*Proof.* Two spin states fill a sphere of radius $k_F$:

$$n=\frac{2}{(2\pi)^3}\,\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2}.$$

The bare donor gives $\phi=2/r$, and $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$. An excess electron density $\delta n$ repels, so it enters with the opposite sign:

$$\nabla^2\phi=-8\pi\delta(\mathbf r)+8\pi\,\delta n .$$

In equilibrium the chemical potential is uniform. The local Fermi energy is therefore $k_F^2+\phi$, and

$$\delta n=\frac{(k_F^2+\phi)^{3/2}-k_F^3}{3\pi^2}\simeq\frac{1}{3\pi^2}\,\frac{3k_F}{2}\,\phi=\frac{k_F}{2\pi^2}\,\phi. \tag{3}$$

For $r>0$ this gives $\nabla^2\phi=(4k_F/\pi)\phi=q^2\phi$, or $(r\phi)''=q^2r\phi$. The decaying solution is $r\phi=Ce^{-qr}$, and the bare form at small $r$ fixes $C=2$. ∎

The induced charge is one electron, as neutrality requires:

$$\int\delta n\,d^3r=\int_0^\infty\frac{q^2}{8\pi}\,\frac{2e^{-qr}}{r}\,4\pi r^2dr=q^2\int_0^\infty re^{-qr}dr=1 .$$

## The binding threshold

For an s-state write the wave function as $u(r)/r$ with $u(0)=0$, and set $x=qr$. Dividing the radial equation by $q^2$ gives

$$-u''-\lambda w(x)u=\frac{E}{q^2}u,\qquad w=\frac{e^{-x}}{x},\qquad \lambda=\frac2q . \tag{4}$$

Define

$$\mu_1=\sup_{u(0)=0}\frac{\int_0^\infty wu^2dx}{\int_0^\infty u'^2dx}. \tag{5}$$

**Lemma 2.** A bound state exists if and only if $\lambda\mu_1>1$. Hence $q_c=2\mu_1$.

*Proof.* The energy of a trial function has the sign of $\int u'^2-\lambda\int wu^2$. If $\lambda\mu_1\le1$, this is never negative, so no negative energy occurs. A higher angular momentum adds $l(l+1)\int u^2/x^2\ge0$ and cannot help. A zero-energy solution at threshold tends to a nonzero constant in $u$, so it is not normalisable.

If $\lambda\mu_1>1$, some $u$ makes the expression negative. It can be chosen constant beyond a finite distance, because cutting off the far part of $u'$ changes both integrals in (5) as little as desired. Multiply it by $e^{-\delta x}$ to make it normalisable. The added kinetic term from the tail is of order $\delta^2\int e^{-2\delta x}dx=\delta/2$, which vanishes as $\delta\to0$. The trial energy is then negative. Since the potential vanishes at infinity, negative spectrum consists of bound states. ∎

The quotient is finite: by the Cauchy–Schwarz inequality $u(x)^2\le x\int u'^2$, so $\int wu^2\le\int u'^2\int e^{-x}dx$. This gives $\mu_1\le1$ and $q_c\le2$. Much closer limits follow.

**Lemma 3 (lower bound).** For every $\beta>0$,

$$q_c\ge\frac{4}{\beta}\ln\frac{(1+\beta)^2}{1+2\beta}. \tag{6}$$

*Proof.* Take $u_b=1-e^{-bx}$. For two such functions,

$$S_{bc}=\int u_b'u_c'\,dx=bc\int e^{-(b+c)x}dx=\frac{bc}{b+c}.$$

For the attraction, first note that

$$\int_0^\infty\frac{e^{-px}-e^{-sx}}{x}dx=\int_p^s dt\int_0^\infty e^{-tx}dx=\ln\frac sp .$$

Expanding the product $u_bu_c$ and pairing the four exponentials gives

$$W_{bc}=\int\frac{e^{-x}-e^{-(1+b)x}-e^{-(1+c)x}+e^{-(1+b+c)x}}{x}dx$$

$$=\ln(1+b)-\ln\frac{1+b+c}{1+c}=\ln\frac{(1+b)(1+c)}{1+b+c}.$$

With $b=c=\beta$ the denominator of (5) is $\beta/2$ and the numerator is $\ln[(1+\beta)^2/(1+2\beta)]$. Their ratio bounds $\mu_1$ from below, and $q_c=2\mu_1$. ∎

The best value is $\beta=1.535$, which gives $\lambda_c=1/\mu_1\le1.6804$ and $q_c\ge1.1902$.

**Lemma 4 (upper bound).** Let $\mu_1\ge\mu_2\ge\dots$ be the inverse eigenvalues of $-u''=\lambda wu$ with $u(0)=0$ and $u'(\infty)=0$. Then

$$\sum_i\mu_i^2=2\ln2-1. \tag{7}$$

If $\tilde\mu_i$ are the eigenvalues of $Wc=\tilde\mu Sc$ in a finite set of the functions $u_b$, in descending order, then

$$2\tilde\mu_1\le q_c\le2\Big(2\ln2-1-\sum_{i\ge2}\tilde\mu_i^2\Big)^{1/2}. \tag{8}$$

*Proof.* Put $f=u'$ and $(Af)(x)=\sqrt{w(x)}\int_0^xf\,dt$. The quotient in (5) is $\|Af\|^2/\|f\|^2$, so $\mu_1$ is the largest eigenvalue of $A^\dagger A$. The operator $AA^\dagger$ has the same nonzero eigenvalues. Since $(A^\dagger g)(t)=\int_t^\infty\sqrt w\,g\,dy$,

$$(AA^\dagger g)(x)=\sqrt{w(x)}\int_0^\infty\min(x,y)\sqrt{w(y)}\,g(y)\,dy .$$

To see that these are the stated eigenvalues, set $g=\sqrt w\,u$ in $AA^\dagger g=\mu g$. Then $\mu u=\int\min(x,y)wu\,dy$. One derivative gives $\mu u'=\int_x^\infty wu\,dy$, and a second gives $\mu u''=-wu$, with both boundary conditions satisfied.

The sum of squared eigenvalues is the double integral of the squared kernel. By symmetry it is twice the part with $x<y$:

$$\sum_i\mu_i^2=2\int_0^\infty\frac{e^{-y}}{y}dy\int_0^yxe^{-x}dx
=2\int_0^\infty\frac{e^{-y}}{y}\left[1-(1+y)e^{-y}\right]dy$$

$$=2\int_0^\infty\left[\frac{e^{-y}-e^{-2y}}{y}-e^{-2y}\right]dy=2\left(\ln2-\frac12\right).$$

By the min–max principle each $\tilde\mu_i$ lies at or below $\mu_i$. Subtracting the squares with $i\ge2$ from (7) therefore leaves at least $\mu_1^2$. ∎

Ten functions with $b=0.2\times2^j$, $j=0,\dots,9$, give $1.1906\le q_c\le1.1914$. Direct integration of (4) at $E=0$, with the condition of vanishing slope at large $x$, gives $\lambda_c=1.67981$ and $q_c=1.19061$.

**Proof of the theorem.** Lemma 1 gives $q^2=(4/\pi)(3\pi^2)^{1/3}n^{1/3}$, which increases with density. Binding requires $q<q_c$ by Lemma 2. Solving for $n^{1/3}$ gives (1), numerically

$$n^{1/3}a<\frac{\pi}{4}\,\frac{1.1906^2}{3.0937}=0.360 .\qquad∎$$

## Where 0.25 comes from

**Proposition.** A hydrogen-like trial orbital $e^{-\alpha r}$ with free $\alpha$ binds for $qa<1$ and fails for $qa\ge1$.

*Proof.* With normalised $u=2\alpha^{3/2}re^{-\alpha r}$ the kinetic energy is $\alpha^2$. The potential energy is

$$-8\alpha^3\int_0^\infty re^{-(2\alpha+q)r}dr=-\frac{8\alpha^3}{(2\alpha+q)^2}.$$

The sum is negative when $(2\alpha+q)^2<8\alpha$, or $q<\sqrt{8\alpha}-2\alpha$. The right side is greatest where $\sqrt2/\sqrt\alpha=2$, at $\alpha=1/2$, and its value there is $2-1=1$. ∎

Setting $q=1$ in the screening law gives $n^{1/3}a=\pi/[4(3\pi^2)^{1/3}]=0.254$. In the model this estimate is too low, because the hydrogen-like orbital has the wrong shape near threshold. The outer part of the true $u$ falls as slowly as its small binding energy dictates, while the attraction is confined to a short range.

At $q=1$ the full solution still has a binding energy of $0.0206R$. Its decay length is $1/\sqrt{0.0206}\simeq7.0$, in units of $a$, whereas the mean donor spacing $n^{-1/3}$ is $3.9a$. The state already extends over neighbouring donors, so the assumption of an isolated donor has failed before its level disappears. In the opposite limit, $q\to0$, the trial energy with $\alpha=1$ expands as $1-8/(2+q)^2=-1+2q+O(q^2)$: weak screening first raises the level by the potential of the surrounding cloud at the donor.

**Remark (several valleys).** For $g$ equivalent isotropic valleys of the same mass, $k_F=(3\pi^2n/g)^{1/3}$ and $q^2=4gk_F/\pi$. Thus $q^2$ gains a factor $g^{2/3}$ at fixed density, and the threshold in $n^{1/3}a$ is multiplied by $g^{-2/3}$. Six valleys give 0.109. The value 0.360 is therefore tied to a single valley. This scaling holds only within the local response A3, which fails quickly as $g$ grows: for six valleys $q/(2k_F)=3.2$ at threshold. With the finite-wave-vector factor $F$ of (9) below, applied within each valley, the thresholds are 0.308, 0.275 and 0.269 for $g=2$, 4 and 6. For six valleys this is about 15 times the density given by the $g^{-2/3}$ rule.

## How firm is the number?

**Finite wave vector.** At threshold $k_F=1.113$, so $q/(2k_F)=0.53$. The screening length is not long compared with $1/(2k_F)$, and the local response in A3 is doubtful. First-order perturbation theory replaces $k_F/(2\pi^2)$ by the principal-value integral

$$\Pi(k)=4\int_{p<k_F}\frac{d^3p}{(2\pi)^3}\frac{1}{k^2+2\mathbf p\cdot\mathbf k}
=\frac{1}{2\pi^2k}\int_0^{k_F}p\ln\left|\frac{k+2p}{k-2p}\right|dp .$$

The factor 4 combines two spins with the two equal terms of the density response. Substitute $p=ks/2$ and use the antiderivative $s+\tfrac12(s^2-1)\ln|(1+s)/(1-s)|$ of $s\ln|(1+s)/(1-s)|$. With $y=k/(2k_F)$ the ratio to the long-wave value is

$$F(y)=\frac12+\frac{1-y^2}{4y}\ln\left|\frac{1+y}{1-y}\right| . \tag{9}$$

The attraction becomes $\phi_k=8\pi/[k^2+q^2F(y)]$. Since $F\simeq1-y^2/3$ at small $y$ and $F\simeq1/(3y^2)$ at large $y$, short-wave screening is weaker. The computed threshold rises to $n^{1/3}a=0.398$, a density 35% above that of the theorem.

**Nonlinear response.** At $r=1/q$ the ratio of $\phi$ to the Fermi energy is $2q/(ek_F^2)=0.71$, where $e$ here is the base of natural logarithms. The expansion in (3) is therefore poor near the donor. Keeping the full power $3/2$ gives a larger response, because $(1+t)^{3/2}>1+3t/2$ for $t>0$.

The resulting attraction $\phi_N$ cannot exceed the linear one. Let $d=r(\phi-\phi_N)$, which vanishes at $r=0$ and at infinity. Then $d''\le q^2d$ for $r>0$. If $d$ were negative anywhere, it would have a negative minimum at some $r>0$. There $d''\ge0$, contradicting $d''\le q^2d<0$. Nonlinearity thus lowers the threshold within the Thomas–Fermi picture.

Define the binding strength as the quotient (5) with $\phi_N(r)$ in place of $w$; binding needs a value above 1. The computed strengths are 1.292 at $n^{1/3}a=0.100$, 1.003 at 0.254 and 0.887 at 0.360. The crossing lies just above 0.254, practically at Mott's value. No argument given here makes this agreement more than a coincidence. Like the linear cloud, the nonlinear one contains a full electron gathered around the donor, partly the one whose binding is being asked about, so both thresholds carry a self-interaction error.

**Exchange.** Exchange makes the gas easier to compress. The one-spin density matrix is $(n/2)\,3j_1(z)/z$ with $z=k_Fr$, and its square divided by $n/2$ is the density missing around an electron. The exchange energy per electron is

$$\varepsilon_x=-\frac12\int\frac2r\,\frac n2\left[\frac{3j_1(z)}{z}\right]^2d^3r
=-\frac{18\pi n}{k_F^2}\int_0^\infty\frac{j_1^2}{z}dz=-\frac{3k_F}{2\pi}.$$

The last integral is $1/4$. To show it, let $\chi=zj_1$, which obeys $\chi''+(1-2/z^2)\chi=0$. Multiply by $2\chi'$ and integrate: the boundary term $\chi'^2+\chi^2-2\chi^2/z^2$ rises from 0 to 1, and it equals $4\int\chi^2/z^3dz$.

Because $n\varepsilon_x\propto n^{4/3}$, the chemical potential gains $\tfrac43\varepsilon_x=-2k_F/\pi$. Then $d\mu/dk_F=2k_F-2/\pi$, which is the free value times $1-1/(\pi k_F)$. At the threshold this factor is 0.714. The long-wave screening becomes

$$q^2=\frac{4k_F/\pi}{1-1/(\pi k_F)}=\frac{4k_F^2}{\pi k_F-1}. \tag{10}$$

Setting the derivative to zero gives $2(\pi k_F-1)=\pi k_F$, so $k_F=2/\pi$ and the smallest $q$ is $4/\pi=1.273$. This exceeds 1.1906. In this version there is no bound donor anywhere in the range $k_F>1/\pi$ where the compressibility is positive. The result does not show that real donors never bind, because it applies the long-wave response at every wave vector. Keeping exchange local but restoring the factor $F$ of (9) gives

$$\phi_k=\frac{8\pi}{k^2+(4k_F/\pi)\,F/[1-F/(\pi k_F)]} .$$

Short-wave screening is then weaker, and a threshold returns near $n^{1/3}a=0.30$.

Both versions keep A4: exchange enters the response of the gas, but the electron to be bound feels only the electrostatic potential. The direction of the shift depends on this choice. If the same local exchange also acts on that electron, the long-wave attraction becomes $2e^{-qr}/(sr)$ with $s=1-1/(\pi k_F)$ and $q$ from (10). Then $\lambda=2/(qs)$, so binding requires $q^2s^2=4(k_F-1/\pi)/\pi<q_c^2$, that is $k_F<1.432$ or $n^{1/3}a<0.463$. With the factor $F$ the attraction is $\phi_k=8\pi/\{k^2[1-F/(\pi k_F)]+(4k_F/\pi)F\}$, and the threshold is again 0.46, about twice the density of (1).

## Example with semiconductor parameters

Take $m=0.07$ electron masses, $\varepsilon=13$ and a gap of 1.4 eV. These are rough values typical of n-type GaAs, whose conduction minimum is a single, nearly isotropic valley as A1 requires. They give $a=9.83$ nm and $R=5.64$ meV. The threshold density is

$$n_c=\left(\frac{0.3599}{9.828\times10^{-7}\ \text{cm}}\right)^3=4.9\times10^{16}\ \text{cm}^{-3}.$$

The donor spacing there is $9.828/0.3599=27.3$ nm, the screening length is $9.828/1.1906=8.25$ nm, and the Fermi energy is $1.1133^2\times5.635=7.0$ meV. The estimate $qa=1$ gives $1.7\times10^{16}$ cm$^{-3}$, lower by a factor 2.85. The binding energy left at that density is 0.116 meV.

The Fermi temperature is 81 K, so A2 describes a sample at a few kelvin. At higher temperature $f$ is the Fermi function, $n=\pi^{-2}\int k^2f\,dk$, and integration by parts gives $dn/d\mu=(2\pi^2)^{-1}\int f\,dk$. The condition $8\pi\,dn/d\mu=q_c^2$ then fixes the density at which the level vanishes:

| Temperature (K) | $kT/R$ | $n^{1/3}a$ | $n$ (cm$^{-3}$) |
|---|---:|---:|---:|
| 4 | 0.06 | 0.361 | $4.9\times10^{16}$ |
| 77 | 1.18 | 0.477 | $1.1\times10^{17}$ |
| 300 | 4.59 | 0.687 | $3.4\times10^{17}$ |

A warm gas screens less at fixed density, so the level survives to higher doping. This does not mean that it stays occupied: at 77 K and above, $kT$ exceeds even the unscreened binding energy. The loss of the level and thermal ionisation are different events, and free carriers at room temperature are no evidence that the threshold has been passed.

In real n-type GaAs the low-temperature transition lies at roughly 1 to $2\times10^{16}$ cm$^{-3}$, closer to the estimate with $qa=1$ than to (1). The sharper binding constant therefore does not improve the prediction. Real samples also break A2 and the picture of an isolated donor: donors are placed at random, their orbitals overlap, and some are compensated. The size of these effects is not computed here. Among those that are, the Lindhard response moves the density up by 35%, nonlinear screening moves it down by nearly a factor of three, and exchange can act either way. Confined to the response of the gas, it removes the threshold if the long-wave response is used at every wave vector and lowers the density by 40% if the Lindhard factor is kept; allowed to act on the bound electron as well, it roughly doubles the density. Nonparabolicity should matter much less, since the Fermi energy is 0.5% of the gap. In this example (1) exceeds the observed low-temperature density by a factor of roughly 2.5 to 5, so it should not be used as a doping specification. The numerical output lists the material parameters used.

## Table of computed values

```
YUKAWA THRESHOLD
critical lambda = 1.67981
critical q a, direct integration = 1.19061
best trial beta = 1.535, lambda bound = 1.68037
lower bound on critical q a, one trial function = 1.19021
lower bound, ten functions = 1.19061
upper bound, trace and Ritz values = 1.19131
sum of squared inverse eigenvalues = 0.386294
UNBINDING DENSITY, n^(1/3) a
(3 pi^2)^(1/3) = 3.09367
with critical q a = 0.3599
with q a = 1 = 0.2539
density ratio of the two = 2.849
six isotropic valleys = 0.1090
k_F a at threshold = 1.1133
binding energy at q a = 1: 0.02057 R
decay length at q a = 1: 6.97 a
donor spacing at q a = 1: 3.94 a
EXAMPLE
mass = 0.07 m_e, permittivity = 13.0, gap = 1.4 eV
a = 9.828 nm, R = 5.635 meV
threshold density = 4.911e+16 cm^-3
density for q a = 1: 1.724e+16 cm^-3
donor spacing at threshold = 27.31 nm
screening length at threshold = 8.25 nm
Fermi energy = 6.985 meV
Fermi temperature = 81.1 K
binding energy at q a = 1: 0.1159 meV
NEGLECTED EFFECTS
Lindhard threshold n^(1/3) a = 0.3978
Lindhard threshold density = 6.631e+16 cm^-3
nonlinear strength at n^(1/3) a = 0.1000: 1.2922
nonlinear strength at n^(1/3) a = 0.2539: 1.0033
nonlinear strength at n^(1/3) a = 0.3599: 0.8873
weak-charge deviation from Yukawa = 0.00116
exchange stiffness ratio at threshold = 0.7141
lowest q a with exchange = 1.2732
4 K: kT/R = 0.061, n^(1/3) a = 0.3606, n = 4.940e+16 cm^-3
77 K: kT/R = 1.177, n^(1/3) a = 0.4773, n = 1.146e+17 cm^-3
300 K: kT/R = 4.587, n^(1/3) a = 0.6874, n = 3.421e+17 cm^-3
Fermi energy / gap = 0.00499
```
